# Why Core Eigenvalues from Two Periodic Calculations Need a Common Reference: verification in Python

```python
"""
Result under test: a periodic calculation sets the average electrostatic
potential of its cell to zero, so for a neutral symmetric slab the vacuum
level lies at V_vac = -2 pi Q / L and raw core eigenvalues move with it.
Only levels referred to E_F, V_vac or a shared bulk-like atom are comparable.

Symbols (Hartree atomic units):
  L       cell length normal to the slab
  n, ions electron and positive charge density, functions of z
  Q       integral of z^2 (ions - n) over the cell, per unit area
  E_F     Fermi level; V_vac electrostatic electron energy at the cell edge
Model: planes of Gaussian positive charge; valence electrons free in the plane;
Dirac exchange and Wigner correlation; a core level is the lowest state of a
test electron in a narrow well on one plane, in the valence potential.
"""
import numpy as np
from scipy.linalg import eigh, inv
from scipy.constants import physical_constants

EV = physical_constants["Hartree energy in eV"][0]
STEP = 0.25
SPACING = 3.5
PLANE_CHARGE = 0.05
ION_WIDTH = 0.8
LAYERS = 13
ADLAYER_CHARGE = 0.02
ADLAYER_DISTANCE = 4.5
WELL_DEPTH = 6.0
WELL_WIDTH = 0.5
BULK_LAYERS = 24


def periodic_distance(z, center, length):
    return (z - center + length / 2) % length - length / 2


def charge_planes(z, length, positions, charges, width):
    total = np.zeros_like(z)
    for center, charge in zip(positions, charges):
        dist = periodic_distance(z, center, length)
        total += charge * np.exp(-dist**2 / (2 * width**2))
    return total / (width * np.sqrt(2 * np.pi))


def xc_potential(density):
    n = np.maximum(density, 1e-14)
    rs = (3 / (4 * np.pi * n)) ** (1 / 3)
    exchange = -(3 * n / np.pi) ** (1 / 3)
    correlation = -0.44 * (4 * rs / 3 + 7.8) / (rs + 7.8) ** 2
    return exchange + correlation


def fermi_level(levels, electrons):
    """Each subband holds (E_F - level)/pi electrons per area, both spins."""
    for m in range(1, len(levels)):
        trial = (np.pi * electrons + levels[:m].sum()) / m
        if trial <= levels[m]:
            return trial
    raise RuntimeError("too few subbands")


class PeriodicCalculation:
    def __init__(self, length, positions, charges):
        self.length = length
        size = int(round(length / STEP))
        self.z = (np.arange(size) - size // 2) * STEP
        self.k = 2 * np.pi * np.fft.fftfreq(size, STEP)
        transform = np.fft.fft(np.eye(size), axis=0)
        kinetic = np.fft.ifft((self.k**2 / 2)[:, None] * transform, axis=0).real
        self.kinetic = (kinetic + kinetic.T) / 2
        self.ions = charge_planes(self.z, length, positions, charges, ION_WIDTH)
        self.electrons = self.ions.sum() * STEP
        start = charge_planes(self.z, length, positions, charges, 2.0)
        start *= self.electrons / (start.sum() * STEP)
        self.converge(start)

    def electrostatic(self, density):
        """Fourier solution of Poisson's equation with zero cell average."""
        source = np.fft.fft(density - self.ions)
        result = np.zeros_like(source)
        result[1:] = 4 * np.pi * source[1:] / self.k[1:] ** 2
        return np.fft.ifft(result).real

    def converge(self, density):
        # Thomas-Fermi screening tames charge sloshing; Anderson mixing speeds up
        screening = 4 / np.pi * (3 * np.pi**2 * density) ** (1 / 3)
        damp = np.eye(len(density)) - screening[:, None] * inv(
            2 * self.kinetic + np.diag(screening))
        old_density, old_step = [], []
        converged = False
        for _ in range(200):
            v_es = self.electrostatic(density)
            v_xc = xc_potential(density)
            levels, states = eigh(self.kinetic + np.diag(v_es + v_xc),
                                  subset_by_index=[0, 35])
            e_fermi = fermi_level(levels, self.electrons)
            filling = np.maximum(e_fermi - levels, 0) / np.pi
            residual = (states**2 / STEP) @ filling - density
            if np.abs(residual).max() < 1e-9:
                converged = True
                break
            step = damp @ residual
            new = density + 0.7 * step
            if old_density:
                d_density = np.array([density - x for x in old_density]).T
                d_step = np.array([step - x for x in old_step]).T
                weights = np.linalg.lstsq(d_step, step, rcond=None)[0]
                new = new - (d_density + 0.7 * d_step) @ weights
            old_density = (old_density + [density])[-8:]
            old_step = (old_step + [step])[-8:]
            density = new
        assert converged, "self-consistency not reached"
        self.density, self.v_es, self.v_xc = density, v_es, v_xc
        self.e_fermi = e_fermi
        self.v_vac = v_es[0]
        self.moment = (self.z**2 * (self.ions - density)).sum() * STEP

    def core_level(self, center, v_es=None):
        potential = self.v_es if v_es is None else v_es
        dist = periodic_distance(self.z, center, self.length)
        well = -WELL_DEPTH * np.exp(-dist**2 / (2 * WELL_WIDTH**2))
        matrix = self.kinetic + np.diag(potential + self.v_xc + well)
        return eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]

    def isolated_potential(self):
        """Direct real-space sum for one slab in empty space, zero far away."""
        kernel = np.abs(self.z[:, None] - self.z[None, :])
        np.fill_diagonal(kernel, STEP / 6)  # quadrature correction at the kink
        return -2 * np.pi * STEP * kernel @ (self.density - self.ions)


planes = (np.arange(LAYERS) - LAYERS // 2) * SPACING
plane_charges = np.full(LAYERS, PLANE_CHARGE)
surface = planes[-1]
ad_position = surface + ADLAYER_DISTANCE
covered_planes = np.concatenate([planes, [-ad_position, ad_position]])
covered_charges = np.concatenate([plane_charges, [ADLAYER_CHARGE] * 2])
bulk_planes = (np.arange(BULK_LAYERS) - BULK_LAYERS // 2) * SPACING

short = PeriodicCalculation(80.0, planes, plane_charges)
long = PeriodicCalculation(100.0, planes, plane_charges)
covered = PeriodicCalculation(100.0, covered_planes, covered_charges)
bulk = PeriodicCalculation(BULK_LAYERS * SPACING, bulk_planes,
                           np.full(BULK_LAYERS, PLANE_CHARGE))
slabs = {"clean, short cell": short, "clean, long cell": long,
         "covered, long cell": covered}
for calc in slabs.values():
    calc.center = calc.core_level(0.0)
    calc.surface = calc.core_level(surface)
bulk.center = bulk.core_level(0.0)

# Vacuum level: Fourier potential against the second moment of the charge
for calc in slabs.values():
    assert abs(calc.v_vac + 2 * np.pi * calc.moment / calc.length) < 1e-5

# Spurious shift of one and the same atom, predicted from the short cell alone.
# The tolerance covers the residual overlap of density tails across the vacuum.
TAIL = 1e-4
raw_change = long.surface - short.surface
predicted = -2 * np.pi * short.moment * (1 / long.length - 1 / short.length)
assert abs(raw_change - predicted) < TAIL
assert abs(raw_change) > 10 * TAIL

# Aligned quantities do not depend on the amount of vacuum
change_fermi = raw_change - (long.e_fermi - short.e_fermi)
change_vacuum = raw_change - (long.v_vac - short.v_vac)
change_shared = raw_change - (long.center - short.center)
for change in (change_fermi, change_vacuum, change_shared):
    assert abs(change) < TAIL

# Vacuum alignment reproduces a slab that has no periodic images;
# the tolerance covers the fourth-order error of the real-space quadrature
isolated_errors = []
for calc in slabs.values():
    free = calc.isolated_potential()
    core_error = calc.core_level(surface, free) - (calc.surface - calc.v_vac)
    subbands = eigh(calc.kinetic + np.diag(free + calc.v_xc),
                    eigvals_only=True, subset_by_index=[0, 35])
    free_fermi = fermi_level(subbands, calc.electrons)
    fermi_error = free_fermi - (calc.e_fermi - calc.v_vac)
    isolated_errors += [abs(core_error), abs(fermi_error)]
assert max(isolated_errors) < 5e-5

# Bulk-like atoms agree once referred to E_F; 0.1 eV allows for the finite
# slab thickness and the finite sampling of the bulk cell
center_mismatch = ((covered.center - covered.e_fermi)
                   - (long.center - long.e_fermi))
bulk_mismatch = (long.center - long.e_fermi) - (bulk.center - bulk.e_fermi)
assert abs(center_mismatch) * EV < 0.1
assert abs(bulk_mismatch) * EV < 0.1

# Shift of the surface atom caused by the adlayer
naive_unequal = covered.surface - short.surface
naive_equal = covered.surface - long.surface
shift_fermi = naive_equal - (covered.e_fermi - long.e_fermi)
shift_vacuum = naive_equal - (covered.v_vac - long.v_vac)
shift_shared = naive_equal - (covered.center - long.center)
work_clean = long.v_vac - long.e_fermi
work_covered = covered.v_vac - covered.e_fermi

print(f"layers {LAYERS}, plane spacing {SPACING} bohr")
print(f"charge per plane {PLANE_CHARGE} e/bohr^2, width {ION_WIDTH} bohr")
print(f"adlayer charge {ADLAYER_CHARGE} e/bohr^2, "
      f"distance {ADLAYER_DISTANCE} bohr")
print(f"core well depth {WELL_DEPTH} Ha, width {WELL_WIDTH} bohr")
print(f"grid step {STEP} bohr; 1 Ha = {EV:.4f} eV")
for name, calc in slabs.items():
    print(f"[{name}] L = {calc.length:.1f} bohr")
    print(f"  raw core level, surface atom {calc.surface:.5f} Ha")
    print(f"  raw core level, central atom {calc.center:.5f} Ha")
    print(f"  raw Fermi level {calc.e_fermi:.5f} Ha")
    print(f"  raw vacuum level {calc.v_vac:.5f} Ha")
    print(f"  charge moment Q {calc.moment:.5f} e")
print(f"[bulk cell] layers {BULK_LAYERS}, L = {bulk.length:.1f} bohr")
print(f"  raw core level {bulk.center:.5f} Ha")
print(f"  raw Fermi level {bulk.e_fermi:.5f} Ha")
print("Same clean surface atom, long cell minus short cell:")
print(f"  raw {raw_change:.5f} Ha = {raw_change * EV:.3f} eV")
print(f"  predicted from Q of short cell {predicted:.5f} Ha")
print(f"  Fermi-aligned {change_fermi:.1e} Ha")
print(f"  vacuum-aligned {change_vacuum:.1e} Ha")
print(f"  shared-atom-aligned {change_shared:.1e} Ha")
print(f"largest deviation from isolated slab {max(isolated_errors):.1e} Ha")
print("Central slab atom (clean, long cell) minus bulk-cell atom:")
print(f"  raw {(long.center - bulk.center) * EV:.3f} eV")
print(f"  Fermi-aligned {bulk_mismatch * EV:.3f} eV")
print("Surface atom, covered minus clean:")
print(f"  raw, unequal cells {naive_unequal * EV:.3f} eV")
print(f"  raw, equal cells {naive_equal * EV:.3f} eV")
print(f"  Fermi-aligned {shift_fermi:.5f} Ha = {shift_fermi * EV:.3f} eV")
print(f"  vacuum-aligned {shift_vacuum:.5f} Ha = {shift_vacuum * EV:.3f} eV")
print(f"  shared-atom {shift_shared:.5f} Ha = {shift_shared * EV:.3f} eV")
print(f"central atom, covered minus clean, Fermi-aligned "
      f"{center_mismatch * EV:.3f} eV")
print(f"work function, clean {work_clean * EV:.3f} eV")
print(f"work function, covered {work_covered * EV:.3f} eV")
print(f"work function change {(work_covered - work_clean) * EV:.3f} eV")
print(f"surface minus central atom, clean slab "
      f"{(long.surface - long.center) * EV:.3f} eV")
print("done: every assertion held")
```

Output:

```
layers 13, plane spacing 3.5 bohr
charge per plane 0.05 e/bohr^2, width 0.8 bohr
adlayer charge 0.02 e/bohr^2, distance 4.5 bohr
core well depth 6.0 Ha, width 0.5 bohr
grid step 0.25 bohr; 1 Ha = 27.2114 eV
[clean, short cell] L = 80.0 bohr
  raw core level, surface atom -4.29899 Ha
  raw core level, central atom -4.30372 Ha
  raw Fermi level -0.06253 Ha
  raw vacuum level 0.07959 Ha
  charge moment Q -1.01340 e
[clean, long cell] L = 100.0 bohr
  raw core level, surface atom -4.31491 Ha
  raw core level, central atom -4.31964 Ha
  raw Fermi level -0.07845 Ha
  raw vacuum level 0.06367 Ha
  charge moment Q -1.01340 e
[covered, long cell] L = 100.0 bohr
  raw core level, surface atom -4.30157 Ha
  raw core level, central atom -4.30747 Ha
  raw Fermi level -0.06630 Ha
  raw vacuum level 0.06248 Ha
  charge moment Q -0.99440 e
[bulk cell] layers 24, L = 84.0 bohr
  raw core level -4.24513 Ha
  raw Fermi level -0.00359 Ha
Same clean surface atom, long cell minus short cell:
  raw -0.01592 Ha = -0.433 eV
  predicted from Q of short cell -0.01592 Ha
  Fermi-aligned 1.9e-11 Ha
  vacuum-aligned 1.2e-08 Ha
  shared-atom-aligned -1.0e-11 Ha
largest deviation from isolated slab 5.1e-06 Ha
Central slab atom (clean, long cell) minus bulk-cell atom:
  raw -2.028 eV
  Fermi-aligned 0.009 eV
Surface atom, covered minus clean:
  raw, unequal cells -0.070 eV
  raw, equal cells 0.363 eV
  Fermi-aligned 0.00119 Ha = 0.033 eV
  vacuum-aligned 0.01453 Ha = 0.395 eV
  shared-atom 0.00118 Ha = 0.032 eV
central atom, covered minus clean, Fermi-aligned 0.001 eV
work function, clean 3.867 eV
work function, covered 3.504 eV
work function change -0.363 eV
surface minus central atom, clean slab 0.129 eV
done: every assertion held
```
